# Blackbody photons above twice a 1.1 eV semiconductor gap: test program

```python
# Result under test: the fraction of blackbody photons above energy E is
#   F(x) = sum_n exp(-n x) (x^2/n + 2x/n^2 + 2/n^3) / (2 zeta(3)),  x = E/(kT),
# which is about 0.15 for E = 2.2 eV (twice a 1.1 eV gap) and T = 5800 K.
# Symbols: E photon energy (eV), T temperature (K), k Boltzmann constant,
# gap = semiconductor gap (eV), t = E/(kT) dimensionless photon energy.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.special import zeta

k_ev = const.k / const.e
h_ev = const.h / const.e
hc_ev_nm = const.h * const.c / const.e * 1e9
T = 5800.0
gap = 1.1
kT = k_ev * T
x_gap = gap / kT
x_two = 2 * gap / kT
photon_total = 2 * zeta(3)
energy_total = math.pi**4 / 15


def tail(power, x, terms=200):
    """Series for the integral of t^power/(exp(t)-1) from x to infinity."""
    total = 0.0
    for n in range(1, terms + 1):
        poly = sum(math.factorial(power) / math.factorial(j) * x**j
                   / n**(power - j + 1) for j in range(power + 1))
        total += math.exp(-n * x) * poly
    return total


def photon_fraction(energy, temp=T):
    return tail(2, energy / (k_ev * temp)) / photon_total


def flux_density(energy, temp=T):
    """Emitted photons per m^2, s and eV."""
    return (2 * math.pi * energy**2 / (h_ev**3 * const.c**2)
            / math.expm1(energy / (k_ev * temp)))


def integrate(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def fraction_by_quadrature(energy, temp=T):
    top = 45 * k_ev * temp
    above = integrate(lambda e: flux_density(e, temp), energy, top)
    below = integrate(lambda e: flux_density(e, temp), 0, energy)
    return above / (above + below)


F1 = photon_fraction(gap)
F2 = photon_fraction(2 * gap)
F3 = photon_fraction(3 * gap)
power_fraction = tail(3, x_two) / energy_total

# Series against direct quadrature of the emitted spectrum.
for energy in (0.5, gap, 2 * gap, 3 * gap):
    assert abs(fraction_by_quadrature(energy) / photon_fraction(energy) - 1) < 1e-7
top = 45 * kT
power_all = integrate(lambda e: e * flux_density(e), 0, top)
power_high = integrate(lambda e: e * flux_density(e), 2 * gap, top)
assert abs(power_high / power_all / power_fraction - 1) < 1e-7

# Absolute flux: its energy integral must be the Stefan-Boltzmann law.
sigma_law = const.sigma * T**4
assert abs(power_all * const.e / sigma_law - 1) < 1e-7

# The same fraction counted in wavelength (micrometres).
c2 = const.h * const.c / const.k * 1e6
edge_um = hc_ev_nm / (2 * gap) / 1000


def per_wavelength(u):
    return 1 / (u**4 * math.expm1(c2 / (u * T)))


short = integrate(per_wavelength, 0.05, edge_um)
long = integrate(per_wavelength, edge_um, np.inf)
assert abs(short / (short + long) / F2 - 1) < 1e-6

# Explicit sum over modes of a periodic box: t = spacing*|n|, n integer vector.
# Tolerance covers the finite box: the missing n = 0 cell (order spacing^2) and
# the uneven count of modes near the threshold. Together they limit the accuracy
# of the fraction to about 0.01 percentage point; closer agreement is accidental.
spacing = 0.05
n_max = 700
one_axis = np.zeros(n_max**2 + 1)
one_axis[np.arange(1, n_max + 1)**2] = 2
one_axis[0] = 1
two_axes = np.rint(fftconvolve(one_axis, one_axis)[:one_axis.size])
mode_count = np.rint(fftconvolve(two_axes, one_axis)[:one_axis.size])
t_mode = spacing * np.sqrt(np.arange(1, one_axis.size))
photons_mode = mode_count[1:] / np.expm1(t_mode)
F2_box = photons_mode[t_mode > x_two].sum() / photons_mode.sum()
assert abs(F2_box / F2 - 1) < 1e-3


# One-term estimate and its strict bounds, tested against quadrature.
def one_term(x):
    return math.exp(-x) * (x * x + 2 * x + 2) / photon_total


for x in (0.5, 1.0, x_gap, x_two, 8.0):
    value = fraction_by_quadrature(x * kT)
    assert one_term(x) < value < one_term(x) / (1 - math.exp(-x))
lower = one_term(x_two)
upper = lower / (1 - math.exp(-x_two))

# Logarithmic sensitivity to temperature, against finite differences.
slope = x_two**3 / (math.expm1(x_two) * tail(2, x_two))
step = 1e-3
slope_fd = (math.log(fraction_by_quadrature(2 * gap, T * math.exp(step)))
            - math.log(fraction_by_quadrature(2 * gap, T * math.exp(-step)))) / (2 * step)
assert abs(slope_fd / slope - 1) < 1e-4

# Staircase yields counted photon by photon on a fine grid.
dt = 1e-4
t_grid = (np.arange(450000) + 0.5) * dt
weight = t_grid**2 / np.expm1(t_grid)
weight /= weight.sum()
stairs = np.floor(t_grid / x_gap)
yield_two = (weight * np.minimum(stairs, 2)).sum()
yield_any = (weight * stairs).sum()
yield_sum = sum(photon_fraction(j * gap) for j in range(1, 20))
assert abs(yield_two / (F1 + F2) - 1) < 1e-3
assert abs(yield_any / yield_sum - 1) < 1e-3
gain = F2 / F1

# Ideal solar cell outside the atmosphere; the angular radius is a rough input.
sun_radius_deg = 0.267
dilution = math.sin(math.radians(sun_radius_deg))**2
flux_surface = integrate(flux_density, 0, top)
flux_earth = flux_surface * dilution
current_unit = flux_earth * const.e * 0.1      # A/m^2 to mA/cm^2
current_plain = current_unit * F1
current_extra = current_unit * F2

# Neglected effects, with rough inputs.
T_cool = 5772.0
F_cool = photon_fraction(2 * gap, T_cool)
T_for_15 = brentq(lambda temp: photon_fraction(2 * gap, temp) - 0.15, 5000, 6500)
gap_slope = 0.27e-3                            # eV/K, rough, silicon near 300 K
warming = 30.0
F_warm = photon_fraction(2 * (gap - gap_slope * warming))

uv_edge_nm = 400.0
uv_missing = 0.25                              # rough share missing in real Sun
F_uv = photon_fraction(hc_ev_nm / uv_edge_nm)
F_sun_uv = (F2 - uv_missing * F_uv) / (1 - uv_missing * F_uv)

tau_550 = 0.10                                 # rough vertical Rayleigh depth
air_mass = 1.5
e_550 = hc_ev_nm / 550.0


def direct_beam(energy):
    return flux_density(energy) * math.exp(-air_mass * tau_550 * (energy / e_550)**4)


ir_cut = 0.5
beam_high = integrate(direct_beam, 2 * gap, 12.0)
beam_mid = integrate(direct_beam, ir_cut, 2 * gap)
beam_low = integrate(direct_beam, 0, ir_cut)
F_rayleigh = beam_high / (beam_high + beam_mid + beam_low)
F_ir = F2 / photon_fraction(ir_cut)
F_both = beam_high / (beam_high + beam_mid)

emission_nm = 980.0
threshold_conv = 2 * hc_ev_nm / emission_nm
F_conv = photon_fraction(threshold_conv)
index = 1.5
escape = 0.5 * (1 - math.sqrt(1 - 1 / index**2))
rng = np.random.default_rng(7)
cosine = rng.uniform(-1, 1, 1000000)
leaves = (cosine > 0) & (index * np.sqrt(1 - cosine**2) < 1)
assert abs(leaves.mean() - escape) < 2e-3      # about six standard errors
net_yield = 2 * (1 - escape)
gain_conv = F_conv / F1
gain_conv_escape = (net_yield - 1) * F_conv / F1

assert 0.145 < F2 < 0.16                       # the "about 15 percent" claim

print(f"Source temperature: {T:.0f} K; kT = {kT:.4f} eV")
print(f"Gap: {gap:.2f} eV; twice the gap: {2*gap:.2f} eV")
print(f"x at gap: {x_gap:.4f}; x at twice the gap: {x_two:.4f}")
print(f"Wavelength at gap: {hc_ev_nm/gap:.1f} nm; at twice the gap: {1000*edge_um:.1f} nm")
print(f"exp(-x) at twice the gap: {math.exp(-x_two):.6f}")
print(f"x^2+2x+2 at twice the gap: {x_two**2+2*x_two+2:.4f}")
print(f"2 zeta(3): {photon_total:.6f}; tail integral: {tail(2, x_two):.6f}")
print(f"One-term estimate (lower bound): {100*lower:.3f} %")
print(f"Upper bound: {100*upper:.3f} %")
print(f"Photon fraction above twice the gap: {100*F2:.3f} %")
print(f"Same, by sum over box modes: {100*F2_box:.3f} %")
print(f"Photon fraction above the gap: {100*F1:.2f} %")
print(f"Photon fraction above three gaps: {100*F3:.2f} %")
print(f"Power fraction above twice the gap: {100*power_fraction:.2f} %")
print(f"Sensitivity d ln F / d ln T: {slope:.3f}")
print(f"Temperature at which the fraction is 15 %: {T_for_15:.0f} K")
print(f"Photon flux at source surface: {flux_surface:.4e} per m^2 s")
print(f"Emitted power at source surface: {sigma_law:.4e} W/m^2")
print(f"Angular radius of Sun (rough): {sun_radius_deg} deg; dilution {dilution:.4e}")
print(f"Photon flux at Earth: {flux_earth:.3e} per m^2 s")
print(f"Irradiance at Earth: {sigma_law*dilution:.0f} W/m^2")
print(f"Ideal current without cutting: {current_plain:.1f} mA/cm^2")
print(f"Extra current from two-for-one cutting: {current_extra:.1f} mA/cm^2")
print(f"Ideal current with cutting: {current_plain+current_extra:.1f} mA/cm^2")
print(f"Relative current gain: {100*gain:.1f} %")
print(f"Further gain if three-for-one is allowed: {100*F3/F1:.1f} % of plain current")
print(f"Mean yield per emitted photon, capped at two: {F1+F2:.4f}; uncapped: {yield_sum:.4f}")
print(f"Fraction for a {T_cool:.0f} K source: {100*F_cool:.2f} %")
print(f"Gap slope (rough): {1000*gap_slope:.2f} meV/K; cell warmer by {warming:.0f} K")
print(f"Fraction with the warm-cell gap: {100*F_warm:.2f} %")
print(f"Photon fraction below {uv_edge_nm:.0f} nm: {100*F_uv:.2f} %")
print(f"Fraction if {100*uv_missing:.0f} % of those are missing (rough): {100*F_sun_uv:.2f} %")
print(f"Rayleigh depth at 550 nm (rough): {tau_550:.2f}; air mass {air_mass}")
print(f"Fraction in direct beam after Rayleigh loss: {100*F_rayleigh:.2f} %")
print(f"Photon fraction below {ir_cut} eV: {100*(1-photon_fraction(ir_cut)):.2f} %")
print(f"Fraction if those are removed: {100*F_ir:.2f} %")
print(f"Fraction in direct beam with Rayleigh loss and infrared removal: {100*F_both:.2f} %")
print(f"Converter emission (rough): {emission_nm:.0f} nm; threshold {threshold_conv:.3f} eV")
print(f"Photon fraction above converter threshold: {100*F_conv:.2f} %")
print(f"Current gain if every photon above that threshold is converted: {100*gain_conv:.1f} %")
print(f"Front escape at index {index}: {100*escape:.1f} %; net yield {net_yield:.3f}")
print(f"Current gain if every such photon is converted, with escape: {100*gain_conv_escape:.1f} %")
print("finished without a failed check")
```

It prints:

```
Source temperature: 5800 K; kT = 0.4998 eV
Gap: 1.10 eV; twice the gap: 2.20 eV
x at gap: 2.2009; x at twice the gap: 4.4017
Wavelength at gap: 1127.1 nm; at twice the gap: 563.6 nm
exp(-x) at twice the gap: 0.012256
x^2+2x+2 at twice the gap: 30.1785
2 zeta(3): 2.404114; tail integral: 0.371715
One-term estimate (lower bound): 15.385 %
Upper bound: 15.576 %
Photon fraction above twice the gap: 15.462 %
Same, by sum over box modes: 15.461 %
Photon fraction above the gap: 53.84 %
Photon fraction above three gaps: 3.32 %
Power fraction above twice the gap: 33.32 %
Sensitivity d ln F / d ln T: 2.847
Temperature at which the fraction is 15 %: 5739 K
Photon flux at source surface: 2.9666e+26 per m^2 s
Emitted power at source surface: 6.4169e+07 W/m^2
Angular radius of Sun (rough): 0.267 deg; dilution 2.1716e-05
Photon flux at Earth: 6.442e+21 per m^2 s
Irradiance at Earth: 1393 W/m^2
Ideal current without cutting: 55.6 mA/cm^2
Extra current from two-for-one cutting: 16.0 mA/cm^2
Ideal current with cutting: 71.5 mA/cm^2
Relative current gain: 28.7 %
Further gain if three-for-one is allowed: 6.2 % of plain current
Mean yield per emitted photon, capped at two: 0.6930; uncapped: 0.7335
Fraction for a 5772 K source: 15.25 %
Gap slope (rough): 0.27 meV/K; cell warmer by 30 K
Fraction with the warm-cell gap: 15.79 %
Photon fraction below 400 nm: 4.46 %
Fraction if 25 % of those are missing (rough): 14.51 %
Rayleigh depth at 550 nm (rough): 0.10; air mass 1.5
Fraction in direct beam after Rayleigh loss: 10.81 %
Photon fraction below 0.5 eV: 14.73 %
Fraction if those are removed: 18.13 %
Fraction in direct beam with Rayleigh loss and infrared removal: 12.85 %
Converter emission (rough): 980 nm; threshold 2.530 eV
Photon fraction above converter threshold: 9.97 %
Current gain if every photon above that threshold is converted: 18.5 %
Front escape at index 1.5: 12.7 %; net yield 1.745
Current gain if every such photon is converted, with escape: 13.8 %
finished without a failed check
```
